# Why Kohn-Sham gaps look optical and Hartree-Fock gaps look fundamental: test program

```python
"""Result under test, for two-electron singlets (He and H2):
 - the Hartree-Fock (HF) gap is the frozen-orbital value of I - A;
 - the exact-exchange Kohn-Sham (KS) gap is the mean of the singlet and
   triplet energies of the configuration i -> a, and lies between the lowest
   singlet and triplet energies of all single excitations (CIS).
Symbols: i occupied orbital, a lowest KS virtual orbital, J = (ii|aa),
K = (ia|ia), I ionization energy, A electron affinity.
FCI = full configuration interaction in the stated finite basis.
Internal energies are in hartree, lengths in bohr."""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh, eigh_tridiagonal
from pyscf import gto, scf, dft, ao2mo, fci

EV = physical_constants["Hartree energy in eV"][0]
BOND = 1.4
FAR = 10.0


def shells(l, exponents):
    return [[l, [float(x), 1.0]] for x in exponents]


def make_molecule(name, basis):
    if name == "He":
        return gto.M(atom="He 0 0 0", basis={"He": basis}, unit="Bohr", verbose=0)
    atoms = [["H", (0, 0, -BOND / 2)], ["H", (0, 0, BOND / 2)]]
    return gto.M(atom=atoms, basis={"H": basis}, unit="Bohr", verbose=0)


def run_hf(mol):
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.conv_tol = 1e-12
    mf.kernel()
    assert mf.converged
    return mf


def ks_exact_exchange(mf):
    """Levels and orbitals of h + J_i, the same operator for all orbitals."""
    dm = mf.make_rdm1()
    coulomb = mf.get_jk(mf.mol, dm)[0]
    return eigh(mf.get_hcore() + 0.5 * coulomb, mf.get_ovlp())


def orbital_integrals(mf, orbitals):
    n = orbitals.shape[1]
    h = orbitals.T @ mf.get_hcore() @ orbitals
    packed = ao2mo.kernel(mf.mol.intor("int2e", aosym="s8"), orbitals)
    return h, ao2mo.restore(1, packed, n)


def pair_hamiltonian(h, eri, sign):
    """Two-electron Hamiltonian: sign +1 for singlets, -1 for triplets."""
    n = len(h)
    p, q = np.triu_indices(n, 0 if sign > 0 else 1)
    norm = np.where(p == q, np.sqrt(0.5), 1.0)
    unit = np.eye(n)
    P, Q = p[:, None], q[:, None]

    def product_element(r, s):
        R, S = r[None, :], s[None, :]
        return h[P, R] * unit[Q, S] + unit[P, R] * h[Q, S] + eri[P, R, Q, S]

    matrix = product_element(p, q) + sign * product_element(q, p)
    return norm[:, None] * matrix * norm[None, :]


def determinant_energy(mf, alpha, beta):
    """Electronic energy of one determinant from its spin densities."""
    dms = np.array([alpha @ alpha.T, beta @ beta.T])
    j, k = mf.get_jk(mf.mol, dms)
    total = dms[0] + dms[1]
    energy = np.sum(mf.get_hcore() * total) + 0.5 * np.sum((j[0] + j[1]) * total)
    return energy - 0.5 * np.sum(k * dms)


def attachment_cost(name, extra):
    """FCI energy of N+1 electrons minus FCI energy of N electrons."""
    basis = gto.basis.load("aug-cc-pvdz", name[:1] if name == "H2" else name)
    mf = run_hf(make_molecule(name, basis + shells(0, extra)))
    h, eri = orbital_integrals(mf, mf.mo_coeff)
    neutral = eigh(pair_hamiltonian(h, eri, 1), eigvals_only=True)[0]
    solver = fci.direct_spin1.FCI()
    solver.verbose = 0
    solver.max_cycle = 200
    anion = solver.kernel(h, eri, len(h), (2, 1))[0]
    return float(anion - neutral)


def helium_grid_levels(mf):
    """KS levels by finite differences, with the potential by quadrature."""
    step = 0.005
    r = step * np.arange(1, 12001)
    coords = np.zeros((len(r), 3))
    coords[:, 0] = r
    phi = mf.mol.eval_gto("GTOval_sph", coords) @ mf.mo_coeff[:, 0]
    weight = 4 * np.pi * r**2 * phi**2 * step
    inside = np.cumsum(weight) - 0.5 * weight
    outer = weight / r
    outside = np.cumsum(outer[::-1])[::-1] - 0.5 * outer
    potential = -2 / r + inside / r + outside
    return eigh_tridiagonal(1 / step**2 + potential,
                            np.full(len(r) - 1, -0.5 / step**2),
                            select="i", select_range=(0, 1), eigvals_only=True)


def show(label, value, unit="eV", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


he_basis = (shells(0, 0.006 * 2.6 ** np.arange(14))
            + shells(1, 0.05 * 2.6 ** np.arange(6))
            + shells(2, [0.25, 0.8, 2.5]) + shells(3, [2.0]))
h_basis = (gto.basis.load("aug-cc-pvtz", "H")
           + shells(0, [0.009]) + shells(1, [0.035]))
systems = {"He": (he_basis, [0.0023, 0.0009]), "H2": (h_basis, [0.003, 0.001])}
show("H2 bond length", BOND, "bohr", 1)
show("Distance for the charge felt", FAR, "bohr", 1)

for name, (basis, diffuse) in systems.items():
    mol = make_molecule(name, basis)
    mf = run_hf(mol)
    levels, orbitals = ks_exact_exchange(mf)
    eps_i, eps_a = levels[:2]
    ks_gap = eps_a - eps_i
    occ, virt = orbitals[:, 0], orbitals[:, 1]
    # The occupied orbital is shared by HF and exact-exchange KS.
    assert abs(eps_i - mf.mo_energy[0]) < 1e-6
    assert abs(abs(occ @ mf.get_ovlp() @ mf.mo_coeff[:, 0]) - 1) < 1e-8
    dipole = np.einsum("p,xpq,q->x", occ, mol.intor("int1e_r"), virt)
    if name == "He":
        assert np.linalg.norm(dipole) < 1e-5 and levels[2] - eps_a > 1e-3
    else:
        assert abs(dipole[2]) > 0.1      # odd sigma orbital

    # Frozen determinants with one electron more and one fewer.
    c = mf.mo_coeff
    e_plus = determinant_energy(mf, c[:, :2], c[:, :1])
    e_zero = determinant_energy(mf, c[:, :1], c[:, :1])
    e_minus = determinant_energy(mf, c[:, :1], c[:, :0])
    hf_gap = mf.mo_energy[1] - mf.mo_energy[0]
    assert abs(e_plus + e_minus - 2 * e_zero - hf_gap) < 1e-6

    # Configuration energies from the full two-electron Hamiltonian.
    h, eri = orbital_integrals(mf, orbitals)
    n = len(h)
    singlet = pair_hamiltonian(h, eri, 1)
    triplet = pair_hamiltonian(h, eri, -1)
    ground = singlet[0, 0]
    assert np.max(np.abs(singlet[0, 1:n])) < 1e-5
    a_s = singlet[1:n, 1:n] - ground * np.eye(n - 1)
    a_t = triplet[:n - 1, :n - 1] - ground * np.eye(n - 1)
    exchange = eri[0, 1:, 0, 1:]
    gaps = np.diag(levels[1:] - eps_i)
    assert np.allclose(a_s, gaps + exchange, atol=1e-5)
    assert np.allclose(a_t, gaps - exchange, atol=1e-5)
    assert abs((a_s[0, 0] + a_t[0, 0]) / 2 - ks_gap) < 1e-6
    assert np.linalg.eigvalsh(exchange)[0] > -1e-9
    cis_s, cis_t = np.linalg.eigvalsh(a_s)[0], np.linalg.eigvalsh(a_t)[0]
    assert cis_t < ks_gap < cis_s
    J, K = eri[0, 0, 1, 1], eri[0, 1, 0, 1]
    fock_a = virt @ mf.get_fock() @ virt
    assert abs(fock_a - (eps_a + J - K)) < 1e-6
    assert abs(fock_a - eps_i - J - a_t[0, 0]) < 1e-6
    assert abs(fock_a - eps_i - J + 2 * K - a_s[0, 0]) < 1e-6

    # Correlated reference in the same basis.
    roots_s = eigh(singlet, eigvals_only=True, subset_by_index=[0, 1])
    root_t = eigh(triplet, eigvals_only=True, subset_by_index=[0, 0])[0]
    cation = eigh(mf.get_hcore(), mf.get_ovlp(), eigvals_only=True)[0]
    ionization = cation - roots_s[0]
    opt_s, opt_t = roots_s[1] - roots_s[0], root_t - roots_s[0]
    improved_gap = ionization + eps_a
    assert opt_t < improved_gap < opt_s

    # More diffuse functions: HF virtual level falls, KS gap stays.
    wide = make_molecule(name, basis + shells(0, diffuse))
    mf_wide = run_hf(wide)
    ks_wide = ks_exact_exchange(mf_wide)[0]
    ks_gap_wide = ks_wide[1] - ks_wide[0]
    hf_gap_wide = mf_wide.mo_energy[1] - mf_wide.mo_energy[0]
    assert 0 < mf_wide.mo_energy[1] < mf.mo_energy[1]
    assert mf_wide.mo_energy[1] < 0.005
    assert abs(ks_gap_wide - ks_gap) < 0.002
    optical_mean = (opt_s + opt_t) / 2
    assert abs(ks_gap - optical_mean) < abs(hf_gap_wide - optical_mean)
    assert abs(hf_gap_wide - ionization) < abs(ks_gap - ionization)

    cost_small = attachment_cost(name, [])
    cost_wide = attachment_cost(name, [0.01, 0.003])
    assert 0 < cost_wide < cost_small and cost_wide < 0.02

    # Charge felt far away, perpendicular to the H2 axis: distance times the
    # attractive potential, all from the HF density.
    point = np.array([FAR, 0.0, 0.0])
    nuclear = sum(z / np.linalg.norm(point - x) for z, x in
                  zip(mol.atom_charges(), mol.atom_coords()))
    with mol.with_rinv_origin(point):
        repulsion = occ @ mol.intor("int1e_rinv") @ occ
    density = 2 * (mol.eval_gto("GTOval_sph", point[None, :]) @ occ)[0] ** 2
    charge_hf = FAR * (nuclear - 2 * repulsion)
    charge_ks = FAR * (nuclear - repulsion)
    charge_lda = charge_hf + FAR * (3 * density / np.pi) ** (1 / 3)
    assert abs(charge_hf) < 0.01 and abs(charge_ks - 1) < 0.01
    assert abs(charge_lda) < 0.1

    lda = dft.RKS(wide)
    lda.chkfile = None
    lda.xc = "lda,vwn"
    lda.kernel()
    assert lda.converged
    lda_gap = lda.mo_energy[1] - lda.mo_energy[0]
    assert lda_gap < ks_gap

    print(f"--- {name}, {n} basis functions")
    show("HF total energy", mf.e_tot, "hartree", 5)
    show("FCI total energy", roots_s[0] + mol.energy_nuc(), "hartree", 5)
    show("Charge felt, HF virtual (direct part)", charge_hf, "e", 4)
    show("Charge felt, exact-exchange KS", charge_ks, "e", 4)
    show("Charge felt, LDA exchange on HF density", charge_lda, "e", 4)
    show("Occupied level, HF and KS", eps_i * EV)
    show("Lowest KS virtual level", eps_a * EV)
    show("KS gap", ks_gap * EV)
    show("KS gap, more diffuse basis", ks_gap_wide * EV)
    show("HF gap", hf_gap * EV)
    show("HF gap, more diffuse basis", hf_gap_wide * EV)
    show("LDA gap, more diffuse basis", lda_gap * EV)
    show("J", J * EV)
    show("K", K * EV)
    show("<a|F|a> with KS orbital a", fock_a * EV)
    show("Triplet configuration i->a", a_t[0, 0] * EV)
    show("Singlet configuration i->a", a_s[0, 0] * EV)
    show("CIS lowest triplet", cis_t * EV)
    show("CIS lowest singlet", cis_s * EV)
    show("FCI ionization energy", ionization * EV)
    show("FCI lowest triplet excitation", opt_t * EV)
    show("FCI lowest singlet excitation", opt_s * EV)
    show("FCI ionization energy + KS virtual level", improved_gap * EV)
    show("Attachment cost, aug-cc-pVDZ", cost_small * EV)
    show("Attachment cost, with diffuse s", cost_wide * EV)
    if name == "He":
        grid = helium_grid_levels(mf)
        assert np.allclose(grid, levels[:2], atol=3e-4)
        show("KS occupied level on radial grid", grid[0] * EV)
        show("KS virtual level on radial grid", grid[1] * EV)

print("PASS")
```

Running it gives:

```
H2 bond length: 1.4 bohr
Distance for the charge felt: 10.0 bohr
--- He, 54 basis functions
HF total energy: -2.86166 hartree
FCI total energy: -2.90269 hartree
Charge felt, HF virtual (direct part): 0.0000 e
Charge felt, exact-exchange KS: 1.0000 e
Charge felt, LDA exchange on HF density: 0.0010 e
Occupied level, HF and KS: -24.979 eV
Lowest KS virtual level: -4.308 eV
KS gap: 20.670 eV
KS gap, more diffuse basis: 20.670 eV
HF gap: 25.202 eV
HF gap, more diffuse basis: 25.010 eV
LDA gap, more diffuse basis: 15.546 eV
J: 7.245 eV
K: 0.615 eV
<a|F|a> with KS orbital a: 2.322 eV
Triplet configuration i->a: 20.055 eV
Singlet configuration i->a: 21.286 eV
CIS lowest triplet: 19.810 eV
CIS lowest singlet: 21.129 eV
FCI ionization energy: 24.564 eV
FCI lowest triplet excitation: 19.796 eV
FCI lowest singlet excitation: 20.594 eV
FCI ionization energy + KS virtual level: 20.256 eV
Attachment cost, aug-cc-pVDZ: 4.670 eV
Attachment cost, with diffuse s: 0.120 eV
KS occupied level on radial grid: -24.978 eV
KS virtual level on radial grid: -4.308 eV
--- H2, 54 basis functions
HF total energy: -1.13304 hartree
FCI total energy: -1.17265 hartree
Charge felt, HF virtual (direct part): -0.0025 e
Charge felt, exact-exchange KS: 0.9963 e
Charge felt, LDA exchange on HF density: 0.0003 e
Occupied level, HF and KS: -16.174 eV
Lowest KS virtual level: -4.376 eV
KS gap: 11.799 eV
KS gap, more diffuse basis: 11.799 eV
HF gap: 16.560 eV
HF gap, more diffuse basis: 16.211 eV
LDA gap, more diffuse basis: 10.279 eV
J: 9.328 eV
K: 1.340 eV
<a|F|a> with KS orbital a: 3.613 eV
Triplet configuration i->a: 10.459 eV
Singlet configuration i->a: 13.138 eV
CIS lowest triplet: 9.974 eV
CIS lowest singlet: 12.730 eV
FCI ionization energy: 16.414 eV
FCI lowest triplet excitation: 10.586 eV
FCI lowest singlet excitation: 12.726 eV
FCI ionization energy + KS virtual level: 12.038 eV
Attachment cost, aug-cc-pVDZ: 1.586 eV
Attachment cost, with diffuse s: 0.121 eV
PASS
```
